# One Channel for a Two-Lead Anderson Model in Equilibrium: a numerical check

```python
"""
Result under test: a single Anderson level coupled to two leads whose states
are paired at equal energy couples only to the even combination
    e = (conj(VL) cL + conj(VR) cR) / V,   V = sqrt(|VL|^2 + |VR|^2),
while o = (-VR cL + VL cR) / V is free. In equilibrium the level therefore
behaves as in a one-channel Anderson model with coupling V.
Symbols: VL, VR tunnelling amplitudes (term V c^dagger d + h.c.), U repulsion,
level = level energy, kT = temperature times Boltzmann constant.
All energies are in meV and are measured from the chemical potential.
"""
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad


def annihilators(count):
    """Fermion annihilators in Fock space, with Jordan-Wigner signs."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sp.diags([1.0, -1.0])
    result = []
    for i in range(count):
        op = sp.identity(1)
        for j in range(count):
            factor = sign if j < i else lower if j == i else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        result.append(op)
    return result


def dag(op):
    return op.conj().T


def anderson(level, U, energies, couplings):
    """Many-body Hamiltonian; mode index = 2*orbital + spin, orbital 0 = level."""
    a = annihilators(2 * (len(energies) + 1))
    n_up, n_dn = dag(a[0]) @ a[0], dag(a[1]) @ a[1]
    H = level * (n_up + n_dn) + U * n_up @ n_dn
    for j, (energy, v) in enumerate(zip(energies, couplings), start=1):
        for s in (0, 1):
            c = a[2 * j + s]
            hop = v * dag(c) @ a[s]
            H = H + energy * dag(c) @ c + hop + dag(hop)
    return H.tocsr(), a


def level_properties(H, a, kT, z):
    """Spectrum, ln Z, occupation, double occupation, level Green function."""
    E, vec = np.linalg.eigh(H.toarray())
    boltz = np.exp(-(E - E[0]) / kT)
    lnZ = np.log(boltz.sum()) - E[0] / kT
    w = boltz / boltz.sum()
    prob = (np.abs(vec) ** 2) @ w
    n_up = (dag(a[0]) @ a[0]).diagonal().real
    n_dn = (dag(a[1]) @ a[1]).diagonal().real
    d = vec.conj().T @ (a[0] @ vec)
    green = np.sum((w[:, None] + w[None, :]) * np.abs(d) ** 2
                   / (z + E[:, None] - E[None, :]))
    return E, lnZ, prob @ (n_up + n_dn), prob @ (n_up * n_dn), green


# ---------- interacting level, two states in each lead ----------
level, U, kT = -0.7, 2.0, 0.1
eps = np.array([-0.5, 0.4])
VL = np.array([0.30, 0.20 + 0j])
VR = np.array([0.40 * np.exp(0.6j), 0.15 * np.exp(-0.9j)])
V = np.sqrt(np.abs(VL) ** 2 + np.abs(VR) ** 2)
z = 0.2 + 0.1j

H2, a2 = anderson(level, U, np.r_[eps, eps], np.r_[VL, VR])
H1, a1 = anderson(level, U, eps, V)
E2, lnZ2, n2, dbl2, g2 = level_properties(H2, a2, kT, z)
E1, lnZ1, n1, dbl1, g1 = level_properties(H1, a1, kT, z)

odd_energies = np.array([0.0])
for energy in np.repeat(eps, 2):
    odd_energies = np.r_[odd_energies, odd_energies + energy]
combined = np.sort((E1[:, None] + odd_energies[None, :]).ravel())
spectrum_error = np.max(np.abs(combined - E2))
lnZ_odd = 2 * np.sum(np.log1p(np.exp(-eps / kT)))
assert spectrum_error < 1e-10
assert abs(lnZ2 - lnZ1 - lnZ_odd) < 1e-9
assert abs(n2 - n1) < 1e-10 and abs(dbl2 - dbl1) < 1e-10
assert abs(g2 - g1) < 1e-9

print("INTERACTING LEVEL, TWO STATES PER LEAD")
print(f"level energy = {level:.2f} meV, U = {U:.2f} meV, kT = {kT:.2f} meV")
for k in (0, 1):
    print(f"state {k+1}: energy = {eps[k]:.2f} meV, V = {V[k]:.4f} meV")
    print(f"  |VL| = {abs(VL[k]):.2f} meV, |VR| = {abs(VR[k]):.2f} meV")
    print(f"  phase of VL = {np.angle(VL[k]):.2f} rad,"
          f" phase of VR = {np.angle(VR[k]):.2f} rad")
print(f"Fock dimensions: two-lead {len(E2)}, one-channel {len(E1)},"
      f" odd {len(odd_energies)}")
print(f"largest spectrum difference = {spectrum_error:.1e} meV")
print(f"lowest energy: two-lead {E2[0]:.6f} meV")
print(f"lowest energy: one-channel {E1[0]:.6f} meV,"
      f" odd {odd_energies.min():.6f} meV")
print(f"ln Z: two-lead {lnZ2:.6f}, one-channel {lnZ1:.6f}, odd {lnZ_odd:.6f}")
print(f"occupation: two-lead {n2:.6f}, one-channel {n1:.6f}")
print(f"double occupation: two-lead {dbl2:.6f}, one-channel {dbl1:.6f}")
print(f"Green function at z = {z:.1f} meV:")
print(f"  two-lead    {g2:.6f} 1/meV")
print(f"  one-channel {g1:.6f} 1/meV")

# ---------- rotated operators and conservation of the odd number ----------
dim = H2.shape[0]
even, odd = {}, {}
for k in (0, 1):
    for s in (0, 1):
        cL, cR = a2[2 * (1 + k) + s], a2[2 * (3 + k) + s]
        even[k, s] = (VL[k].conj() * cL + VR[k].conj() * cR) / V[k]
        odd[k, s] = (-VR[k] * cL + VL[k] * cR) / V[k]


def anticommutator(x, y):
    return x @ y + y @ x


def norm(op):
    return np.linalg.norm(op.toarray())


for key in even:
    e, o = even[key], odd[key]
    assert norm(anticommutator(e, dag(o))) < 1e-10
    assert norm(anticommutator(e, o)) < 1e-10
    assert norm(anticommutator(e, dag(e)) - sp.identity(dim)) < 1e-10
    assert norm(anticommutator(o, dag(o)) - sp.identity(dim)) < 1e-10
N_odd = sum(dag(o) @ o for o in odd.values())
paired_norm = norm(H2 @ N_odd - N_odd @ H2) / np.sqrt(dim)
assert paired_norm < 1e-10

shift = 0.1
H_det, _ = anderson(level, U, np.r_[eps, eps[0] + shift, eps[1]], np.r_[VL, VR])
# For two spins the Frobenius norm of the commutator is |mixing|*sqrt(dim).
mixing = norm(H_det @ N_odd - N_odd @ H_det) / np.sqrt(dim)
mixing_formula = shift * abs(VL[0] * VR[0]) / V[0] ** 2
assert abs(mixing - mixing_formula) < 1e-10
print("WHERE THE SEPARATION FAILS")
print(f"even-odd mixing, paired energies = {paired_norm:.1e} meV")
print(f"right state 1 raised by {shift:.2f} meV: mixing = {mixing:.6f} meV,"
      f" formula {mixing_formula:.6f} meV")

# ---------- even-odd correlation in uncoupled leads, with and without bias ----
occupations = [(dag(c) @ c).diagonal().real for c in a2]


def even_odd_average(muL, muR):
    exponent = np.zeros(dim)
    for k in (0, 1):
        for s in (0, 1):
            exponent -= (eps[k] - muL) * occupations[2 * (1 + k) + s] / kT
            exponent -= (eps[k] - muR) * occupations[2 * (3 + k) + s] / kT
    weight = np.exp(exponent - exponent.max())
    return (dag(even[1, 0]) @ odd[1, 0]).diagonal() @ weight / weight.sum()


muL, muR = 0.2, -0.2
fL, fR = [1 / (np.exp((eps[1] - mu) / kT) + 1) for mu in (muL, muR)]
corr0, corr = even_odd_average(0.0, 0.0), even_odd_average(muL, muR)
corr_formula = VL[1] * VR[1] * (fR - fL) / V[1] ** 2
assert abs(corr0) < 1e-12 and abs(corr - corr_formula) < 1e-12
assert abs(corr) > 0.01
print(f"bias: muL = {muL:.2f} meV, muR = {muR:.2f} meV; state 2 occupations"
      f" fL = {fL:.6f}, fR = {fR:.6f}")
print(f"|<e^dagger o>| of state 2: no bias {abs(corr0):.1e},"
      f" bias {abs(corr):.6f}, formula {abs(corr_formula):.6f}")

# ---------- leads with different bands: one channel resolved in energy --------
tL, tR, vL, vR, dot = 1.0, 0.6, 0.3, 0.4, 0.1
zc, sites = 0.3 + 0.1j, 300
hops = np.r_[np.full(sites - 1, -tL), vL, vR, np.full(sites - 1, -tR)]
chain = np.diag(hops, 1) + np.diag(hops, -1)
chain[sites, sites] = dot
source = np.zeros(2 * sites + 1, complex)
source[sites] = 1
g_chain = np.linalg.solve(zc * np.eye(2 * sites + 1) - chain, source)[sites]


def gamma(energy, v, t):
    return v ** 2 * np.sqrt(max(4 * t ** 2 - energy ** 2, 0.0)) / t ** 2


def kernel(energy):
    total = gamma(energy, vL, tL) + gamma(energy, vR, tR)
    return total / (2 * np.pi * (zc - energy))


edges = [-2 * tR, 0.3, 2 * tR]
re = quad(lambda x: kernel(x).real, -2 * tL, 2 * tL, points=edges, limit=300)[0]
im = quad(lambda x: kernel(x).imag, -2 * tL, 2 * tL, points=edges, limit=300)[0]
g_channel = 1 / (zc - dot - re - 1j * im)
assert abs(g_chain - g_channel) < 1e-6
print("UNEQUAL LEADS, U = 0")
print(f"chain hoppings {tL:.2f} and {tR:.2f} meV, couplings {vL:.2f} and"
      f" {vR:.2f} meV, level {dot:.2f} meV, {sites} sites per lead")
print(f"GammaL(0) = {gamma(0, vL, tL):.6f} meV,"
      f" GammaR(0) = {gamma(0, vR, tR):.6f} meV")
print(f"Green function at z = {zc:.1f} meV:")
print(f"  two chains  {g_chain:.6f} 1/meV")
print(f"  one channel {g_channel:.6f} 1/meV")


# ---------- scattering between identical semi-infinite chains -----------------
def scattering_matrix(couplings, t, level_energy, energy):
    """Match incoming exp(-ikj) and outgoing exp(ikj) waves, sites j = 1, 2,..."""
    v = np.asarray(couplings, complex)
    m = len(v)
    k = np.arccos(-energy / (2 * t))
    A = np.zeros((m + 1, m + 1), complex)
    B = np.zeros((m + 1, m), complex)
    A[:m, :m] = t * np.eye(m)
    A[:m, m] = v
    B[:m] = -t * np.eye(m)
    A[m, :m] = -v.conj() * np.exp(1j * k)
    A[m, m] = energy - level_energy
    B[m] = v.conj() * np.exp(-1j * k)
    return np.linalg.solve(A, B)[:m]


t, energy = 1.0, 0.0
v2 = np.array([0.3, 0.4 * np.exp(0.6j)])
v1 = np.linalg.norm(v2)
# A cut chain reflects with amplitude -1; that sign is removed here.
S2 = -scattering_matrix(v2, t, dot, energy)
S1 = -scattering_matrix([v1], t, dot, energy)[0, 0]
delta = (np.angle(S1) / 2) % np.pi
S_formula = np.eye(2) + (np.exp(2j * delta) - 1) * np.outer(v2, v2.conj()) / v1**2
transmission = abs(S2[1, 0]) ** 2
geometry = 4 * abs(v2[0] * v2[1]) ** 2 / v1 ** 4
assert abs(abs(S1) - 1) < 1e-12
assert np.max(np.abs(S2 - S_formula)) < 1e-12
assert abs(transmission - geometry * np.sin(delta) ** 2) < 1e-12
print("SCATTERING, IDENTICAL CHAINS, U = 0")
print(f"hopping {t:.2f} meV, |VL| = {abs(v2[0]):.2f} meV,"
      f" |VR| = {abs(v2[1]):.2f} meV, V = {v1:.2f} meV")
print(f"level = {dot:.2f} meV, electron energy = {energy:.2f} meV")
print(f"one-channel phase shift = {delta:.6f} rad,"
      f" sin^2 = {np.sin(delta)**2:.6f}")
print(f"coupling factor 4|VL VR|^2/V^4 = {geometry:.6f}")
print(f"transmission: two-lead matching {transmission:.6f},"
      f" one-channel formula {geometry*np.sin(delta)**2:.6f}")

print("every check passed")
```

Printed output:

```
INTERACTING LEVEL, TWO STATES PER LEAD
level energy = -0.70 meV, U = 2.00 meV, kT = 0.10 meV
state 1: energy = -0.50 meV, V = 0.5000 meV
  |VL| = 0.30 meV, |VR| = 0.40 meV
  phase of VL = 0.00 rad, phase of VR = 0.60 rad
state 2: energy = 0.40 meV, V = 0.2500 meV
  |VL| = 0.20 meV, |VR| = 0.15 meV
  phase of VL = 0.00 rad, phase of VR = -0.90 rad
Fock dimensions: two-lead 1024, one-channel 64, odd 16
largest spectrum difference = 4.4e-15 meV
lowest energy: two-lead -2.965245 meV
lowest energy: one-channel -1.965245 meV, odd -1.000000 meV
ln Z: two-lead 30.637245, one-channel 20.587515, odd 10.049731
occupation: two-lead 0.867758, one-channel 0.867758
double occupation: two-lead 0.061296, one-channel 0.061296
Green function at z = 0.2+0.1j meV:
  two-lead    0.669971-1.162828j 1/meV
  one-channel 0.669971-1.162828j 1/meV
WHERE THE SEPARATION FAILS
even-odd mixing, paired energies = 1.5e-16 meV
right state 1 raised by 0.10 meV: mixing = 0.048000 meV, formula 0.048000 meV
bias: muL = 0.20 meV, muR = -0.20 meV; state 2 occupations fL = 0.119203, fR = 0.002473
|<e^dagger o>| of state 2: no bias 0.0e+00, bias 0.056031, formula 0.056031
UNEQUAL LEADS, U = 0
chain hoppings 1.00 and 0.60 meV, couplings 0.30 and 0.40 meV, level 0.10 meV, 300 sites per lead
GammaL(0) = 0.180000 meV, GammaR(0) = 0.533333 meV
Green function at z = 0.3+0.1j meV:
  two chains  0.651767-2.176812j 1/meV
  one channel 0.651767-2.176812j 1/meV
SCATTERING, IDENTICAL CHAINS, U = 0
hopping 1.00 meV, |VL| = 0.30 meV, |VR| = 0.40 meV, V = 0.50 meV
level = 0.10 meV, electron energy = 0.00 meV
one-channel phase shift = 1.190290 rad, sin^2 = 0.862069
coupling factor 4|VL VR|^2/V^4 = 0.921600
transmission: two-lead matching 0.794483, one-channel formula 0.794483
every check passed
```
